**Rotation gradient and partial collapse of the open-shell singlet energy**

The program tests the gradient dE_S/dθ = 4⟨a'|F^α − F^β|b'⟩ of E_S = 2E_mixed − E_triplet, where θ rotates the two open orbitals a, b into a', b' and F^α, F^β are the Fock or Kohn–Sham matrices of the mixed determinant. In Hartree–Fock it also tests the curve E_S(θ) = E_T + K + L + (K − L) cos 4θ + G sin 4θ, with K = (ab|ab), L = ¼(aa−bb|aa−bb) and G = (ab|bb) − (ab|aa). Energies built from determinant density matrices are asserted to agree with the integral formulas and an explicit two-orbital CI matrix, and their finite-difference slopes with the gradient formula. Further assertions cover the end point of a gradient descent, the position of the extrema relative to the CI roots, and the closed-shell weight. With RHF/6-31G orbitals, the π→π* singlets of formaldehyde and ethylene collapse to minima with closed-shell weights of 0.463 and 0.500, while the n→π* singlet of formaldehyde is stable against this rotation. The gradient formula is also asserted for PBE at two angles. In 20000 random orbital sets the largest closed-shell weight is 0.4884, within the proven bound of one half.

## Program and output

```python
# Result under test: for the open-shell singlet energy E_S = 2 E_mixed - E_triplet,
# rotation of the two open orbitals a, b by an angle theta,
#   a' = a cos(theta) + b sin(theta),  b' = -a sin(theta) + b cos(theta),
# has the gradient dE_S/dtheta = 4 <a'| F_alpha - F_beta |b'>  (F of the mixed
# determinant).  In Hartree-Fock the whole curve is
#   E_S(theta) = E_T + K + L + (K - L) cos(4 theta) + G sin(4 theta),
#   K = (ab|ab), L = (aa-bb|aa-bb)/4, G = (ab|bb) - (ab|aa),
# and the rotated singlet contains the closed-shell determinant Phi_aa with
# weight sin(2 theta)^2 / 2, never more than one half.
# E0 is the closed-shell RHF energy; Phi_bb has both electrons in b;
# D = (Phi_bb - Phi_aa)/sqrt(2).  Energies in hartree, angles in rad or degrees.
import numpy as np
from scipy import constants
from pyscf import gto, scf, dft

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]


def rotate(a, b, theta):
    c, s = np.cos(theta), np.sin(theta)
    return c * a + s * b, -s * a + c * b


def mixed_density(core, a, b):
    closed = core @ core.T
    return np.array([closed + np.outer(a, a), closed + np.outer(b, b)])


def triplet_density(core, a, b):
    closed = core @ core.T
    return np.array([closed + np.outer(a, a) + np.outer(b, b), closed])


def determinant_energy(method, hcore, density):
    potential = method.get_veff(method.mol, density)
    electronic = method.energy_elec(density, hcore, potential)[0]
    return electronic + method.mol.energy_nuc()


def singlet_and_triplet(method, hcore, core, a, b, theta):
    ar, br = rotate(a, b, theta)
    mixed = determinant_energy(method, hcore, mixed_density(core, ar, br))
    triplet = determinant_energy(method, hcore, triplet_density(core, ar, br))
    return 2 * mixed - triplet, triplet


def fock_gradient(method, core, a, b, theta):
    ar, br = rotate(a, b, theta)
    v = np.asarray(method.get_veff(method.mol, mixed_density(core, ar, br)))
    return 4 * ar @ (v[0] - v[1]) @ br


def slope_fd(f, x, h=0.01):
    return (f(x - 2*h) - 8*f(x - h) + 8*f(x + h) - f(x + 2*h)) / (12*h)


def curvature_fd(f, x, h=0.02):
    return (-f(x - 2*h) + 16*f(x - h) - 30*f(x)
            + 16*f(x + h) - f(x + 2*h)) / (12*h*h)


def closed_shell_orbitals(atoms):
    mol = gto.M(atom=atoms, basis="6-31g", verbose=0)
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.conv_tol = 1e-12
    mf.conv_tol_grad = 1e-8
    e0 = mf.kernel()
    assert mf.converged
    nocc = mol.nelectron // 2
    out_of_plane = np.array(["px" in label for label in mol.ao_labels()])
    is_pi = np.max(np.abs(mf.mo_coeff[~out_of_plane]), axis=0) < 1e-5
    index = np.arange(mf.mo_coeff.shape[1])
    pi = index[is_pi & (index < nocc)][-1]
    pi_star = index[is_pi & (index >= nocc)][0]
    lone_pair = index[~is_pi & (index < nocc)][-1]
    return mol, mf.mo_coeff, e0, nocc, pi, pi_star, lone_pair


def study(name, system, hole, particle, start_degrees):
    mol, orbitals, e0, nocc = system[:4]
    hcore = scf.hf.get_hcore(mol)
    overlap = mol.intor("int1e_ovlp")
    eri_ao = mol.intor("int2e")
    uhf = scf.UHF(mol)
    uhf.chkfile = None
    core = orbitals[:, [i for i in range(nocc) if i != hole]]
    a, b = orbitals[:, hole].copy(), orbitals[:, particle].copy()

    def pair_integrals(x, y):
        pair = np.column_stack([x, y])
        return np.einsum("pqrs,pi,qj,rk,sl->ijkl", eri_ao, pair, pair,
                         pair, pair, optimize=True)

    eri = pair_integrals(a, b)
    if eri[0, 1, 1, 1] - eri[0, 1, 0, 0] > 0:
        b = -b  # phase choice: positive theta is downhill
        eri = pair_integrals(a, b)
    G = eri[0, 1, 1, 1] - eri[0, 1, 0, 0]
    K = eri[0, 1, 0, 1]
    L = (eri[0, 0, 0, 0] + eri[1, 1, 1, 1] - 2 * eri[0, 0, 1, 1]) / 4

    def energy(theta):
        return singlet_and_triplet(uhf, hcore, core, a, b, theta)[0]

    es, et = singlet_and_triplet(uhf, hcore, core, a, b, 0.0)
    for theta in (-0.7, 0.2, 0.55, 1.1):
        e_rot, t_rot = singlet_and_triplet(uhf, hcore, core, a, b, theta)
        curve = et + K + L + (K-L)*np.cos(4*theta) + G*np.sin(4*theta)
        assert abs(t_rot - et) < 1e-8
        assert abs(e_rot - curve) < 1e-8
        assert abs(fock_gradient(uhf, core, a, b, theta)
                   - slope_fd(energy, theta)) < 1e-6
    slope, curvature = slope_fd(energy, 0.0), curvature_fd(energy, 0.0)
    assert abs(slope - 4 * G) < 1e-6
    assert abs(curvature - 16 * (L - K)) < 1e-5

    # explicit Hamiltonian for one alpha and one beta electron in {a, b}
    dcore = 2 * core @ core.T
    coulomb = np.einsum("pqrs,rs->pq", eri_ao, dcore)
    exchange = np.einsum("prqs,rs->pq", eri_ao, dcore)
    fcore = hcore + coulomb - exchange / 2
    ecore = mol.energy_nuc() + np.sum(dcore * (hcore + fcore)) / 2
    pair = np.column_stack([a, b])
    h = pair.T @ fcore @ pair
    one = np.eye(2)
    H = (np.kron(h, one) + np.kron(one, h)
         + eri.transpose(0, 2, 1, 3).reshape(4, 4) + ecore * np.eye(4))
    phi_aa, phi_bb = np.eye(4)[0], np.eye(4)[3]
    S = np.array([0, 1, 1, 0]) / np.sqrt(2)
    D = (phi_bb - phi_aa) / np.sqrt(2)
    ed, ebb = D @ H @ D, phi_bb @ H @ phi_bb
    assert abs(phi_aa @ H @ phi_aa - e0) < 1e-8
    assert abs(S @ H @ S - es) < 1e-8
    assert abs(S @ H @ D - G) < 1e-8
    assert abs(S @ H @ phi_aa) < 1e-6
    assert abs(S @ H @ phi_bb - np.sqrt(2) * G) < 1e-6
    assert abs(ed - (et + 2 * L)) < 1e-8
    assert abs(ed - ((e0 + ebb) / 2 - K)) < 1e-8
    singlets = np.column_stack([phi_aa, S, phi_bb])
    roots = np.linalg.eigvalsh(singlets.T @ H @ singlets)
    two_state = np.column_stack([S, D])
    low, high = np.linalg.eigvalsh(two_state.T @ H @ two_state)

    # actual descent driven by the Fock-matrix gradient
    theta, steps = np.radians(start_degrees), 0
    gradient = fock_gradient(uhf, core, a, b, theta)
    while abs(gradient) > 1e-6 and steps < 500:
        theta -= 0.25 * gradient
        steps += 1
        gradient = fock_gradient(uhf, core, a, b, theta)
    assert abs(gradient) <= 1e-6
    theta_min = (np.pi + np.arctan2(-abs(G), K - L)) / 4
    assert abs(theta - theta_min) < 1e-4
    emin, emax = energy(theta), energy(theta + np.pi / 4)
    radius = np.hypot(K - L, G)
    assert abs(emin - (et + K + L - radius)) < 1e-8
    assert abs(emin - low) < 1e-8 and abs(emax - high) < 1e-8
    assert roots[0] - 1e-8 <= emin <= roots[1] + 1e-8
    assert roots[1] - 1e-8 <= emax and emin >= et - 1e-8

    # closed-shell weight from determinants of orbital overlaps
    ar, br = rotate(a, b, theta)
    bra = orbitals[:, :nocc].T @ overlap
    det_a = np.linalg.det(bra @ np.column_stack([core, ar]))
    det_b = np.linalg.det(bra @ np.column_stack([core, br]))
    weight = 2 * (det_a * det_b) ** 2
    assert abs(weight - np.sin(2 * theta) ** 2 / 2) < 1e-8

    print(f"[{name}] RHF energy E0 = {e0:.6f} hartree")
    print(f"  K = {K:.6f}, L = {L:.6f}, G = {G:.6f} hartree")
    print(f"  slope at 0: 4G = {4*G:.6f}, numerical {slope:.6f} hartree/rad")
    print(f"  curvature at 0: 16(L-K) = {16*(L-K):.5f}, "
          f"numerical {curvature:.5f} hartree/rad^2")
    print(f"  triplet E_T - E0 = {et-e0:.6f} hartree")
    print(f"  unrotated singlet E_S(0) - E0 = {es-e0:.6f} hartree"
          f" = {(es-e0)*HARTREE_EV:.3f} eV")
    print(f"  doubly excited E_bb - E0 = {ebb-e0:.6f} hartree")
    print(f"  E_D - E0 = {ed-e0:.6f} hartree")
    print(f"  descent: start {start_degrees:.1f} deg, {steps} steps, "
          f"end {abs(np.degrees(theta)):.3f} deg")
    print(f"  minimum E_S - E0 = {emin-e0:.6f} hartree"
          f" = {(emin-e0)*HARTREE_EV:.3f} eV")
    print(f"  lowering E_S(0) - minimum = {abs(es-emin):.6f} hartree")
    print(f"  maximum E_S - E0 = {emax-e0:.6f} hartree")
    print(f"  closed-shell weight at minimum = {weight:.5f} (no unit)")
    print("  CI singlet roots - E0 = "
          + ", ".join(f"{r-e0:.6f}" for r in roots) + " hartree")
    return core, a, b, hcore, G, K, L


y_h, z_h = 1.10 * np.sin(np.pi / 3), 1.10 * np.cos(np.pi / 3)
formaldehyde = closed_shell_orbitals([
    ["C", (0, 0, 0)], ["O", (0, 0, 1.20)],
    ["H", (0, y_h, -z_h)], ["H", (0, -y_h, -z_h)]])
ethylene = closed_shell_orbitals([
    ["C", (0, 0, 0.67)], ["C", (0, 0, -0.67)],
    ["H", (0, y_h, 0.67 + z_h)], ["H", (0, -y_h, 0.67 + z_h)],
    ["H", (0, y_h, -0.67 - z_h)], ["H", (0, -y_h, -0.67 - z_h)]])
print("Geometry: C-O 1.20, C-C 1.34, C-H 1.10 angstrom; angles 120 deg")
print("Basis 6-31G; descent step 0.25 rad^2/hartree")

polar = study("formaldehyde pi->pi*", formaldehyde,
              formaldehyde[4], formaldehyde[5], 0.0)
symmetric = study("ethylene pi->pi*", ethylene, ethylene[4], ethylene[5], 0.1)
contrast = study("formaldehyde n->pi*", formaldehyde,
                 formaldehyde[6], formaldehyde[5], 5.0)
assert abs(polar[4]) > 1e-3
assert abs(symmetric[4]) < 1e-6 and symmetric[6] < symmetric[5]
assert abs(contrast[4]) < 1e-6 and contrast[6] > contrast[5]

# the general gradient with a density functional, on a fixed grid
core, a, b, hcore = polar[:4]
uks = dft.UKS(formaldehyde[0])
uks.chkfile = None
uks.xc = "pbe,pbe"
uks.grids.level = 1
uks.grids.build()


def pbe_energy(theta):
    return singlet_and_triplet(uks, hcore, core, a, b, theta)[0]


triplet_start = singlet_and_triplet(uks, hcore, core, a, b, 0.0)[1]
triplet_turned = singlet_and_triplet(uks, hcore, core, a, b, 0.4)[1]
assert abs(triplet_start - triplet_turned) < 1e-8
for angle in (0.0, 0.2):
    analytic = fock_gradient(uks, core, a, b, angle)
    numeric = slope_fd(pbe_energy, angle)
    assert abs(analytic - numeric) < 2e-5
    print(f"PBE formaldehyde pi->pi*, theta = {angle:.1f} rad: slope "
          f"{analytic:.5f}, numerical {numeric:.5f} hartree/rad")

# weight bound when the core orbital is free too: 2 occupied of 4 orbitals
rng = np.random.default_rng(7)
samples = 20000
largest = 0.0
for _ in range(samples):
    q = np.linalg.qr(rng.normal(size=(4, 4)))[0][:2]
    c, x, y = q[:, 0], q[:, 1], q[:, 2]
    det_x = c[0] * x[1] - c[1] * x[0]
    det_y = c[0] * y[1] - c[1] * y[0]
    largest = max(largest, 2 * (det_x * det_y) ** 2)
assert largest <= 0.5 + 1e-12
print(f"Largest closed-shell weight in {samples} random orbital sets"
      f" = {largest:.4f} (no unit)")
print("all assertions hold")
```

Output:

```
Geometry: C-O 1.20, C-C 1.34, C-H 1.10 angstrom; angles 120 deg
Basis 6-31G; descent step 0.25 rad^2/hartree
[formaldehyde pi->pi*] RHF energy E0 = -113.807276 hartree
  K = 0.141333, L = 0.015636, G = -0.076810 hartree
  slope at 0: 4G = -0.307241, numerical -0.307241 hartree/rad
  curvature at 0: 16(L-K) = -2.01116, numerical -2.01116 hartree/rad^2
  triplet E_T - E0 = 0.191711 hartree
  unrotated singlet E_S(0) - E0 = 0.474377 hartree = 12.908 eV
  doubly excited E_bb - E0 = 0.728631 hartree
  E_D - E0 = 0.222982 hartree
  descent: start 0.0 deg, 19 steps, end 37.143 deg
  minimum E_S - E0 = 0.201371 hartree = 5.480 eV
  lowering E_S(0) - minimum = 0.273006 hartree
  maximum E_S - E0 = 0.495988 hartree
  closed-shell weight at minimum = 0.46332 (no unit)
  CI singlet roots - E0 = -0.027274, 0.439151, 0.791131 hartree
[ethylene pi->pi*] RHF energy E0 = -78.001314 hartree
  K = 0.111562, L = 0.005795, G = -0.000000 hartree
  slope at 0: 4G = -0.000000, numerical 0.000000 hartree/rad
  curvature at 0: 16(L-K) = -1.69228, numerical -1.69228 hartree/rad^2
  triplet E_T - E0 = 0.143703 hartree
  unrotated singlet E_S(0) - E0 = 0.366827 hartree = 9.982 eV
  doubly excited E_bb - E0 = 0.533708 hartree
  E_D - E0 = 0.155292 hartree
  descent: start 0.1 deg, 42 steps, end 45.000 deg
  minimum E_S - E0 = 0.155292 hartree = 4.226 eV
  lowering E_S(0) - minimum = 0.211535 hartree
  maximum E_S - E0 = 0.366827 hartree
  closed-shell weight at minimum = 0.50000 (no unit)
  CI singlet roots - E0 = -0.022381, 0.366827, 0.556090 hartree
[formaldehyde n->pi*] RHF energy E0 = -113.807276 hartree
  K = 0.013416, L = 0.035313, G = -0.000000 hartree
  slope at 0: 4G = -0.000000, numerical 0.000000 hartree/rad
  curvature at 0: 16(L-K) = 0.35035, numerical 0.35035 hartree/rad^2
  triplet E_T - E0 = 0.150517 hartree
  unrotated singlet E_S(0) - E0 = 0.177349 hartree = 4.826 eV
  doubly excited E_bb - E0 = 0.469115 hartree
  E_D - E0 = 0.221142 hartree
  descent: start 5.0 deg, 113 steps, end 0.000 deg
  minimum E_S - E0 = 0.177349 hartree = 4.826 eV
  lowering E_S(0) - minimum = 0.000000 hartree
  maximum E_S - E0 = 0.221142 hartree
  closed-shell weight at minimum = 0.00000 (no unit)
  CI singlet roots - E0 = -0.000383, 0.177349, 0.469499 hartree
PBE formaldehyde pi->pi*, theta = 0.0 rad: slope -0.09282, numerical -0.09282 hartree/rad
PBE formaldehyde pi->pi*, theta = 0.2 rad: slope -0.17923, numerical -0.17923 hartree/rad
Largest closed-shell weight in 20000 random orbital sets = 0.4884 (no unit)
all assertions hold
```
